**Saddle-search counts against thermal rates in a two-mechanism potential**

The program studies V = Ex sin²(πx/Lx) + Ey sin²(πy/Ly), where Ex and Ey are the barriers and Lx and Ly the mesh spacings of a long and a short hop. It asserts that lowest-mode searches, run with a numerical Hessian, end where the curvature rule at the starting point predicts, and that the short hop is not found from just below the threshold distance. It also asserts that the found shares agree with the arc formula and that the harmonic rates agree with quadrature of the thermal flux. Langevin trajectories at 1500 K give a ratio of first exits of 4.22, against 3.93 estimated from flux and 2 ps transmission runs, which reach no clear plateau at this temperature; the asserted tolerance is 30%. The output shows that searches started 0.04 nm from the minimum find the 0.80 eV exit in 75% of cases, while at 600 K the 0.60 eV exit is 58 times faster. With anharmonic, transmission and quantum corrections the rate ratio is 49; most of the transmission loss comes from particles that cross the whole well and leave at its far side. A coupling term W of 0.20 eV, which leaves both barriers unchanged, shifts the found share to 65% and keeps the reversal.

## Program and output

```python
"""Search counts are not rates: a two-mechanism test.
V(x,y) = Ex sin^2(pi x/Lx) + Ey sin^2(pi y/Ly) [+ W sin^2 sin^2 coupling]
Result under test: a lowest-mode saddle search started at (x0,y0) finds the
x exit exactly if kx cos(2 pi x0/Lx) < ky cos(2 pi y0/Ly), where
kx = 2 pi^2 Ex/Lx^2 and ky = 2 pi^2 Ey/Ly^2. The higher-barrier x exit can
therefore be found more often although its thermal rate is much smaller.
Index 0 = x (long hop, high barrier), index 1 = y (short hop, low barrier).
Internal units: nm, ps, eV; mass in eV ps^2/nm^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

rng = np.random.default_rng(12345)
barrier = np.array([0.80, 0.60])
spacing = np.array([0.38, 0.27])
mass_u = 16.0
mass = mass_u * const.atomic_mass / (const.e * 1e-6)
kB = const.k / const.e
hbar = const.hbar / const.e * 1e12
temperature = 600.0
hot_temperature = 1500.0
friction = 2.0
coupling = 0.20
kT = kB * temperature
curvature = 2 * np.pi**2 * barrier / spacing**2
omega = np.sqrt(curvature / mass)


def energy(p, W=0.0):
    s = np.sin(np.pi * p / spacing[:, None])**2
    return barrier @ s + W * s[0] * s[1]


def gradient(p, W=0.0):
    a = np.pi * p / spacing[:, None]
    s = np.sin(a)**2
    return (np.pi / spacing[:, None]) * np.sin(2 * a) * (
        barrier[:, None] + W * s[::-1])


def hessian(p, W=0.0, h=1e-5):
    cols = []
    for j in range(2):
        d = np.zeros((2, 1))
        d[j] = h
        cols.append((gradient(p + d, W) - gradient(p - d, W)) / (2 * h))
    return cols[0][0], 0.5 * (cols[0][1] + cols[1][0]), cols[1][1]


def saddle_search(start, W=0.0, steps=700, step_size=0.001):
    """Follow the lowest mode; return 0 (x exit), 1 (y exit), -1 (neither)."""
    p = start.copy()
    for _ in range(steps):
        hxx, hxy, hyy = hessian(p, W)
        angle = 0.5 * np.arctan2(2 * hxy, hxx - hyy)
        mode = np.array([-np.sin(angle), np.cos(angle)])
        lowest = 0.5 * (hxx + hyy) - np.hypot(0.5 * (hxx - hyy), hxy)
        force = -gradient(p, W)
        along = (force * mode).sum(axis=0) * mode
        p += step_size * np.where(lowest > 0, -along, force - 2 * along)
    found = np.full(p.shape[1], -1)
    for i in range(2):
        target = np.zeros((2, 1))
        target[i] = spacing[i] / 2
        found[np.abs(np.abs(p) - target).max(axis=0) < 1e-4] = i
    return found


def ring(radius, n=1440):
    t = 2 * np.pi * (np.arange(n) + 0.5) / n
    return radius * np.array([np.cos(t), np.sin(t)])


def predicted_y_share(r):
    def gap(t):
        return (curvature[1] * np.cos(2*np.pi*r*np.sin(t)/spacing[1])
                - curvature[0] * np.cos(2*np.pi*r*np.cos(t)/spacing[0]))
    if gap(np.pi / 2) >= 0:
        return 0.0
    return 1 - 2 * brentq(gap, 0, np.pi / 2) / np.pi


def harmonic_rate(i, temp, W=0.0):
    """Both mirror exits; frequencies from numerical Hessians, in 1/ps."""
    def eigenvalues(p):
        a, b, c = [float(v[0]) for v in hessian(p, W)]
        return np.linalg.eigvalsh([[a, b], [b, c]])
    low = np.zeros((2, 1))
    top = low.copy()
    top[i] = spacing[i] / 2
    e_low, e_top = eigenvalues(low), eigenvalues(top)
    assert e_low[0] > 0 and e_top[0] < 0 < e_top[1]
    rise = float((energy(top, W) - energy(low, W))[0])
    return (2 * np.sqrt(e_low.prod() / e_top[1] / mass) / (2 * np.pi)
            * np.exp(-rise / (kB * temp)))


def flux_rate(i, temp, W=0.0, n=400):
    """Thermal flux through both dividing lines, by quadrature, in 1/ps."""
    t = kB * temp
    grid = [(np.arange(n) + 0.5) / n * L - L / 2 for L in spacing]
    X, Y = np.meshgrid(*grid, indexing="ij")
    cell = np.exp(-energy(np.array([X.ravel(), Y.ravel()]), W) / t).mean()
    cell *= spacing.prod()
    line = np.zeros((2, n))
    line[i] = spacing[i] / 2
    line[1 - i] = grid[1 - i]
    edge = np.exp(-energy(line, W) / t).mean() * spacing[1 - i]
    return 2 * np.sqrt(t / (2 * np.pi * mass)) * edge / cell


def langevin(x, v, E, L, temp, steps, dt=0.004):
    """Yield positions of independent sinusoidal-well Langevin motions."""
    damp = np.exp(-friction * dt)
    kick = np.sqrt(kB * temp / mass * (1 - damp**2))
    acc = -np.pi * E / L * np.sin(2 * np.pi * x / L) / mass
    for _ in range(steps):
        v = v + 0.5 * dt * acc
        x = x + 0.5 * dt * v
        v = damp * v + kick * rng.standard_normal(x.shape)
        x = x + 0.5 * dt * v
        acc = -np.pi * E / L * np.sin(2 * np.pi * x / L) / mass
        v = v + 0.5 * dt * acc
        yield x


def transmission(i, temp, duration, n=8000):
    """Net share of the outward flux that settles outside the first well."""
    speed = np.sqrt(kB * temp / mass) * rng.rayleigh(size=n)
    x = np.full(2 * n, spacing[i] / 2)
    v = np.concatenate([speed, -speed])
    for x in langevin(x, v, barrier[i], spacing[i], temp,
                      int(round(duration / 0.004))):
        pass
    outside = np.rint(x / spacing[i]) != 0
    return outside[:n].mean() - outside[n:].mean()


# Gradient against finite differences of the energy, with coupling on
points = (rng.random((2, 50)) - 0.5) * spacing[:, None]
for j in range(2):
    d = np.zeros((2, 1))
    d[j] = 1e-5
    slope = (energy(points + d, coupling) - energy(points - d, coupling)) / 2e-5
    assert np.allclose(slope, gradient(points, coupling)[j], atol=1e-5)

# Basin theorem over the whole cell; a few ties may be lost to finite steps
starts = (rng.random((2, 2000)) - 0.5) * spacing[:, None]
local = curvature[:, None] * np.cos(2 * np.pi * starts / spacing[:, None])
cell_agreement = np.mean(saddle_search(starts) == (local[0] > local[1]))
assert cell_agreement > 0.997

# Threshold distance and shares on rings of starting points
r_crit = spacing[1] / (2*np.pi) * np.arccos(curvature[0] / curvature[1])
assert np.all(saddle_search(ring(0.98 * r_crit)) == 0)
assert np.any(saddle_search(ring(1.02 * r_crit)) == 1)
radii = [0.03, 0.04, 0.05, 0.08]
table = []
for r in radii:
    found = saddle_search(ring(r))
    assert np.all(found >= 0)
    share = np.mean(found == 1)
    assert abs(share - predicted_y_share(r)) < 0.004  # angular grid
    table.append((r, 1 - share, share, predicted_y_share(r)))
    if r == 0.04:
        main_found = found
main_x, main_y = table[1][1], table[1][2]
assert main_x > main_y > 0

# Chance of still missing the low-barrier exit after repeated searches
px = 1 - predicted_y_share(0.04)
n_search = int(np.ceil(np.log(0.05) / np.log(px)))
draws = rng.choice(main_found, size=(100000, n_search))
missed = np.mean(np.all(draws == 0, axis=1))
assert abs(missed - px**n_search) < 0.005

# Rates: closed form, numerical Hessians and full flux quadrature
rate = 2 * omega / (2 * np.pi) * np.exp(-barrier / kT)
flux = np.array([flux_rate(i, temperature) for i in range(2)])
for i in range(2):
    assert abs(harmonic_rate(i, temperature) / rate[i] - 1) < 1e-4
    assert abs(flux[i] / rate[i] - 1) < 0.05  # anharmonic, order kT/E
ratio = rate[1] / rate[0]
assert flux[1] > 10 * flux[0]

# Coupled potential: same barriers, non-separable search
coupled = saddle_search(ring(0.04), coupling)
coupled_done = np.mean(coupled >= 0)
coupled_x = np.mean(coupled == 0)
coupled_flux = [flux_rate(i, temperature, coupling) for i in range(2)]
for i in range(2):
    assert abs(harmonic_rate(i, temperature, coupling)
               / coupled_flux[i] - 1) < 0.06
coupled_ratio = coupled_flux[1] / coupled_flux[0]
assert coupled_done > 0.95 and coupled_x > 0.5 and coupled_ratio > 10

# Quantum factor: level sum for the well, transmission integral for the top
z = hbar * omega / (2 * kT)
quantum = np.sinh(z) / np.sin(z)
for i in range(2):
    levels = np.exp(-2 * z[i] * (np.arange(2000) + 0.5)).sum()
    well = 1 / (2 * z[i]) / levels
    top = quad(lambda e: np.exp(-e) / (1 + np.exp(-np.pi * e / z[i])),
               -12, 40, points=[0], limit=200)[0]
    assert abs(well * top / quantum[i] - 1) < 1e-4

# Transmission at the working temperature: flights across the well and returns
trans = np.array([transmission(i, temperature, 4.0) for i in range(2)])
assert np.all((trans > 0.3) & (trans < 1.03))
full_ratio = (flux[1]*trans[1]*quantum[1]) / (flux[0]*trans[0]*quantum[0])
assert full_ratio > 10

# Actual first exits at a higher temperature, where they can be counted
n_walk = 3000
E2, L2 = barrier[:, None], spacing[:, None]
pos = np.zeros((2, n_walk))
vel = np.sqrt(kB*hot_temperature/mass) * rng.standard_normal(pos.shape)
first = np.full(n_walk, -1)
for pos in langevin(pos, vel, E2, L2, hot_temperature, 10000):
    reached = np.abs(pos) >= L2
    new = (first < 0) & reached.any(axis=0)
    first[new] = reached[1, new]
exits = np.array([np.sum(first == 0), np.sum(first == 1)])
hot_trans = [transmission(i, hot_temperature, 2.0) for i in range(2)]
hot_flux = [flux_rate(i, hot_temperature) for i in range(2)]
hot_expected = hot_flux[1]*hot_trans[1] / (hot_flux[0]*hot_trans[0])
hot_counted = exits[1] / exits[0]
# no transmission plateau at barriers of 6.2 and 4.6 kT; counts are noisy
assert abs(hot_counted / hot_expected - 1) < 0.30
assert exits[1] > 2 * exits[0]

barrier_error = 0.05
print(f"Spacing x, y: {spacing[0]:.2f}, {spacing[1]:.2f} nm")
print(f"Barrier x, y: {barrier[0]:.2f}, {barrier[1]:.2f} eV")
print(f"Mass: {mass_u:.0f} u; friction rate: {friction:.1f} 1/ps")
print(f"Temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"Curvature at minimum x, y: {curvature[0]:.1f}, "
      f"{curvature[1]:.1f} eV/nm^2")
print(f"Curvature ratio x/y: {curvature[0]/curvature[1]:.4f}")
print(f"Basin rule agreement, whole cell: {100*cell_agreement:.2f} %")
print(f"Threshold starting distance: {r_crit:.4f} nm")
print("Start distance (nm): found x, found y, predicted y (%)")
for r, fx, fy, fp in table:
    print(f"  {r:.2f}: {100*fx:.1f}, {100*fy:.1f}, {100*fp:.1f}")
print(f"Critical angle at 0.04 nm: {90*px:.1f} degrees")
print(f"Searches for <5 % chance of missing y (0.04 nm): {n_search}")
print(f"Chance of missing y then, formula: {100*px**n_search:.2f} %")
print(f"Chance of missing y then, sampled: {100*missed:.2f} %")
print(f"Attempt frequency x, y: {omega[0]/(2*np.pi):.3f}, "
      f"{omega[1]/(2*np.pi):.3f} THz")
print(f"Harmonic rate x, both exits: {rate[0]*1e12:.3e} 1/s")
print(f"Harmonic rate y, both exits: {rate[1]*1e12:.3e} 1/s")
print(f"Prefactor ratio y/x: {omega[1]/omega[0]:.3f}")
print(f"Boltzmann ratio y/x: {np.exp((barrier[0]-barrier[1])/kT):.2f}")
print(f"Rate ratio y/x: {ratio:.1f}")
print(f"Harmonic share of escapes x, y: {100/(1+ratio):.2f}, "
      f"{100*ratio/(1+ratio):.2f} %")
print(f"Count ratio y/x at 0.04 nm: {main_y/main_x:.3f}")
print(f"Error factor if counts are read as rates: "
      f"{ratio*main_x/main_y:.0f}")
print(f"Harmonic total rate / rate of x alone: {1+ratio:.1f}")
print(f"Anharmonic factor x, y: {flux[0]/rate[0]:.3f}, "
      f"{flux[1]/rate[1]:.3f}")
print(f"Transmission x, y: {trans[0]:.2f}, {trans[1]:.2f}")
print(f"Quantum factor x, y: {quantum[0]:.4f}, {quantum[1]:.4f}")
print(f"Rate ratio y/x with these three: {full_ratio:.1f}")
print(f"Barrier error considered: {barrier_error:.2f} eV")
print(f"Rate factor from that error: {np.exp(barrier_error/kT):.2f}")
print(f"Barrier-difference error that equalizes rates: "
      f"{kT*np.log(ratio):.3f} eV")
print(f"Coupling W: {coupling:.2f} eV")
print(f"Coupled: converged, found x: {100*coupled_done:.1f}, "
      f"{100*coupled_x:.1f} %")
print(f"Coupled rate ratio y/x: {coupled_ratio:.1f}")
print(f"Trajectory temperature: {hot_temperature:.0f} K")
print(f"Trajectories: {n_walk}; first exits x, y: {exits[0]}, {exits[1]}")
print(f"Exit ratio y/x counted, expected: {hot_counted:.2f}, "
      f"{hot_expected:.2f}")
print("tests ok")
```

Output:

```
Spacing x, y: 0.38, 0.27 nm
Barrier x, y: 0.80, 0.60 eV
Mass: 16 u; friction rate: 2.0 1/ps
Temperature: 600 K; kT: 0.05170 eV
Curvature at minimum x, y: 109.4, 162.5 eV/nm^2
Curvature ratio x/y: 0.6731
Basin rule agreement, whole cell: 100.00 %
Threshold starting distance: 0.0358 nm
Start distance (nm): found x, found y, predicted y (%)
  0.03: 100.0, 0.0, 0.0
  0.04: 75.0, 25.0, 24.9
  0.05: 59.4, 40.6, 40.5
  0.08: 44.7, 55.3, 55.2
Critical angle at 0.04 nm: 67.6 degrees
Searches for <5 % chance of missing y (0.04 nm): 11
Chance of missing y then, formula: 4.31 %
Chance of missing y then, sampled: 4.27 %
Attempt frequency x, y: 4.087, 4.982 THz
Harmonic rate x, both exits: 1.559e+06 1/s
Harmonic rate y, both exits: 9.091e+07 1/s
Prefactor ratio y/x: 1.219
Boltzmann ratio y/x: 47.85
Rate ratio y/x: 58.3
Harmonic share of escapes x, y: 1.69, 98.31 %
Count ratio y/x at 0.04 nm: 0.333
Error factor if counts are read as rates: 175
Harmonic total rate / rate of x alone: 59.3
Anharmonic factor x, y: 0.983, 0.976
Transmission x, y: 0.82, 0.69
Quantum factor x, y: 1.0089, 1.0133
Rate ratio y/x with these three: 49.0
Barrier error considered: 0.05 eV
Rate factor from that error: 2.63
Barrier-difference error that equalizes rates: 0.210 eV
Coupling W: 0.20 eV
Coupled: converged, found x: 100.0, 65.3 %
Coupled rate ratio y/x: 60.0
Trajectory temperature: 1500 K
Trajectories: 3000; first exits x, y: 481, 2032
Exit ratio y/x counted, expected: 4.22, 3.93
tests ok
```
